# Shape functions of polyhedral atomic cells and their radial quadrature: a program that tests the result

```python
# Shape functions theta_L(r) = int dOmega theta(r rhat) Y_L(rhat) of a Voronoi cell
# {n_f.x <= d_f}; real Y_L, L = l*l+l+m (cos for m>0, sin for m<0).
# Each face is split into signed triangles (foot of perpendicular, edge A->B):
# h = foot-to-edge distance, sig = sign, u = h sinh w = coordinate along the edge.
# Polar integral J_l^m(x) = int_x^1 P_l^m dt by recursion, azimuth by Gauss in w,
# rotation by D. Under test: theta_L; its singular parts K*eps^p above face (p=1),
# edge (p=3/2), vertex (p=2) radii; convergence of radial panel rules.
# Lengths in angstrom (A), energies in eV.
import numpy as np
from math import factorial, pi, sqrt, log
from itertools import combinations, product
from scipy.special import lpmv, eval_legendre
from scipy import constants as sc

LMAX = 6
NL = (LMAX+1)**2
LOF = np.array([l for l in range(LMAX+1) for m in range(2*l+1)])
def idx(l, m): return l*l+l+m
def norm(l, m):
    return sqrt((2*l+1)/(4*pi)*factorial(l-m)/factorial(l+m))*(sqrt(2) if m else 1.0)
def gauss01(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x+1)/2, w/2
def plm(l, m, c): return norm(l, m)*(-1)**m*lpmv(m, l, c)

def ylm(x):
    x = np.atleast_2d(x)
    c = np.clip(x[:, 2]/np.linalg.norm(x, axis=1), -1, 1)
    ph = np.arctan2(x[:, 1], x[:, 0])
    Y = np.zeros((len(x), NL))
    for l in range(LMAX+1):
        for m in range(l+1):
            p = plm(l, m, c)
            Y[:, idx(l, m)] = p*np.cos(m*ph)
            if m:
                Y[:, idx(l, -m)] = p*np.sin(m*ph)
    return Y

def polar(th, lmax):
    c, s = np.cos(th), np.sin(th)
    A = [th, 1-c]
    for n in range(2, lmax+2):
        A.append(((n-1)*A[n-2]-s**(n-1)*c)/n)
    out, df = {}, 1.0
    for m in range(lmax+1):
        if m:
            df *= 2*m-1
        P, Pm, J, Jm = df*s**m, 0.0, df*A[m+1], 0.0
        out[m, m] = norm(m, m)*J
        for l in range(m, lmax):
            Jn = ((l+m)*(l-1)*Jm+(2*l+1)*s*s*P)/((l+2)*(l-m+1))
            Pn = ((2*l+1)*c*P-(l+m)*Pm)/(l-m+1)
            P, Pm, J, Jm = Pn, P, Jn, J
            out[l+1, m] = norm(l+1, m)*J
    return out

cz, wz = np.polynomial.legendre.leggauss(LMAX+1)
nphi = 2*LMAX+2
SPH = np.array([[sqrt(1-c*c)*np.cos(2*pi*k/nphi), sqrt(1-c*c)*np.sin(2*pi*k/nphi), c]
                for c in cz for k in range(nphi)])
WS = np.repeat(wz, nphi)*2*pi/nphi
YS = ylm(SPH)

def build(points):
    dist = np.linalg.norm(points, axis=1)
    order = np.argsort(dist)
    order = order[dist[order] > 1e-9]
    use = order[:40]
    nrm, dd = points[use]/dist[use, None], dist[use]/2
    T = np.array(list(combinations(range(40), 3)))
    T = T[np.abs(np.linalg.det(nrm[T])) > 1e-7]
    X = np.linalg.solve(nrm[T], dd[T][..., None])[..., 0]
    X = X[np.all(X@nrm.T <= dd+1e-9, axis=1)]
    V = []
    for x in X:
        if all(np.linalg.norm(x-v) > 1e-7 for v in V):
            V.append(x)
    V = np.array(V)
    assert 2*np.linalg.norm(V, axis=1).max() < dist[order[40]]
    faces, kinks = [], []
    def add(r0, p, vec):
        for k in kinks:
            if abs(k[0]-r0) < 1e-8 and k[1] == p:
                k[2] = k[2]+vec
                return
        kinks.append([r0, p, vec])
    for n, d in zip(nrm, dd):
        v = V[np.abs(V@n-d) < 1e-8]
        if len(v) < 3:
            continue
        cen = v.mean(0)
        e1 = (v[0]-cen)/np.linalg.norm(v[0]-cen)
        e2 = np.cross(n, e1)
        v = v[np.argsort(np.arctan2((v-cen)@e2, (v-cen)@e1))]
        R = np.array([e1, e2, n])
        D = (ylm(SPH@R)*WS[:, None]).T@YS
        assert np.abs(D@D.T-np.eye(NL)).max() < 1e-12
        q = v@R[:2].T
        tris = []
        for i in range(len(v)):
            j = (i+1) % len(v)
            t = (q[j]-q[i])/np.linalg.norm(q[j]-q[i])
            hs = q[i][0]*t[1]-q[i][1]*t[0]
            sig, h = np.sign(hs), abs(hs)
            nu = sig*np.array([t[1], -t[0]])
            tau = np.array([-nu[1], nu[0]])
            uA, uB = q[i]@tau, q[j]@tau
            assert min(h, abs(uA), abs(uB)) > 1e-6
            wA, wB = np.arcsinh(uA/h), np.arcsinh(uB/h)
            tris.append((h, np.arctan2(nu[1], nu[0]), min(wA, wB), max(wA, wB), sig))
            if uA*uB < 0:
                re = sqrt(d*d+h*h)
                add(re, 1.5, sig*4*sqrt(2)/3*d/(h*re**1.5)*ylm(d*n+h*(nu@R[:2]))[0])
            for sg, u, x in ((1, uA, v[i]), (-1, uB, v[j])):
                rv = np.linalg.norm(x)
                add(rv, 2.0, sg*d*h/(2*rv*u*(h*h+u*u))*ylm(x)[0])
        foot_in = all(t[4] > 0 for t in tris)
        if foot_in:
            add(d, 1.0, -2*pi*ylm(n)[0]/d)
        faces.append(dict(n=n, d=d, v=v, D=D, tris=tris, foot_in=foot_in))
    kinks.sort(key=lambda k: k[0])
    ne = sum(len(f['v']) for f in faces)//2
    assert len(V)-ne+len(faces) == 2
    return dict(faces=faces, kinks=kinks, nv=len(V), ne=ne)

def shape(cell, r, nq=16):
    r = np.atleast_1d(np.asarray(r, float))
    x, wx = gauss01(nq)
    out = np.zeros((len(r), NL))
    for f in cell['faces']:
        d = f['d']
        s = np.sqrt(np.maximum(r*r-d*d, 0))
        Jr = polar(np.arctan2(s, d), LMAX)
        loc = np.zeros((len(r), NL))
        for h, phi0, wlo, whi, sig in f['tris']:
            wc = np.arccosh(np.maximum(s/h, 1))
            for lo, hi in ((np.maximum(wlo, wc), whi+0*wc), (wlo+0*wc, np.minimum(whi, -wc))):
                act = hi > lo
                if not act.any():
                    continue
                ln = (hi-lo)[act][:, None]
                w = lo[act][:, None]+ln*x
                wt = sig*ln*wx/np.cosh(w)
                phi = phi0+np.arctan(np.sinh(w))
                J = polar(np.arctan2(h*np.cosh(w), d), LMAX)
                for m in range(LMAX+1):
                    cm, sm = wt*np.cos(m*phi), wt*np.sin(m*phi)
                    for l in range(m, LMAX+1):
                        g = J[l, m]-Jr[l, m][act][:, None]
                        loc[act, idx(l, m)] += (cm*g).sum(1)
                        if m:
                            loc[act, idx(l, -m)] += (sm*g).sum(1)
        out += loc@f['D'].T
    return out

# independent route: latitude slices in the global frame, using the planes only
NS = 30000
TH = (np.arange(NS)+0.5)*pi/NS
CT, ST = np.cos(TH), np.sin(TH)
PS = {(l, m): plm(l, m, CT)*ST*pi/NS for l in range(LMAX+1) for m in range(l+1)}
def slices(cell, r):
    b = [np.zeros(NS), np.full(NS, 2*pi)]
    for f in cell['faces']:
        n = f['n']
        be = np.arccos(np.clip((f['d']-r*n[2]*CT)/(r*np.hypot(n[0], n[1])*ST+1e-30), -1, 1))
        al = np.arctan2(n[1], n[0])
        b += [(al+be) % (2*pi), (al-be) % (2*pi)]
    b = np.sort(np.array(b).T, axis=1)
    mid = (b[:, 1:]+b[:, :-1])/2
    X, Y = np.cos(mid)*ST[:, None], np.sin(mid)*ST[:, None]
    ins = np.ones(mid.shape, bool)
    for f in cell['faces']:
        n = f['n']
        ins &= r*(n[0]*X+n[1]*Y+n[2]*CT[:, None]) <= f['d']
    out = np.zeros(NL)
    for m in range(LMAX+1):
        ic = (np.diff(np.sin(m*b)/m if m else b, axis=1)*ins).sum(1)
        isn = (np.diff(-np.cos(m*b)/m, axis=1)*ins).sum(1) if m else None
        for l in range(m, LMAX+1):
            out[idx(l, m)] = PS[l, m]@ic
            if m:
                out[idx(l, -m)] = PS[l, m]@isn
    return out

# independent route: divergence theorem and Cartesian quadrature on vertex fans
def surface(cell):
    x, w = gauss01(32)
    s, t = [z.ravel() for z in np.meshgrid(x, x)]
    ww = np.outer(w, w).ravel()*s
    mom, inv = np.zeros(NL), 0.0
    for f in cell['faces']:
        v = f['v']
        for i in range(1, len(v)-1):
            p = v[0]+s[:, None]*((v[i]-v[0])+t[:, None]*(v[i+1]-v[i]))
            wa = ww*np.linalg.norm(np.cross(v[i]-v[0], v[i+1]-v[i]))
            rr = np.linalg.norm(p, axis=1)
            mom += f['d']/(LOF+3)*(wa@(ylm(p)*rr[:, None]**LOF))
            inv += f['d']/2*(wa@(1/rr))
    return mom, inv

def radial(cell, n, mode):
    x, w = gauss01(n)
    e = np.array([0.0]+[k[0] for k in cell['kinks']])
    if mode == 'single':
        e = e[[0, -1]]
    if mode == 'mapped':
        x, w = x*x, 2*x*w
    r = (e[:-1, None]+np.diff(e)[:, None]*x).ravel()
    wr = (np.diff(e)[:, None]*w).ravel()
    th = shape(cell, r)
    return wr@(th*r[:, None]**(LOF+2)), sqrt(4*pi)*(wr@(r*th[:, 0]))

def singular(cell, r0, p, eps=2e-4):
    co = np.array([1., -5, 10, -10, 5, -1])
    k = [co@shape(cell, r0+e*np.arange(1, -5, -1))/e**p for e in (eps, eps/2)]
    return 2*k[1]-k[0]

def cap(cell, r):
    out = np.zeros(NL)
    out[0] = sqrt(4*pi)
    for f in cell['faces']:
        if f['foot_in'] and f['d'] < r:
            x = f['d']/r
            j = np.array([1-x if l == 0 else
                          (eval_legendre(l-1, x)-eval_legendre(l+1, x))/(2*l+1) for l in LOF])
            out -= 2*pi*ylm(f['n'])[0]*j
    return out

# polar recursion against direct quadrature
gx, gw = gauss01(60)
e_pol = 0.0
for th in (0.01, 0.4, 1.1, 1.55):
    for (l, m), val in polar(np.array(th), 12).items():
        e_pol = max(e_pol, abs(val-th*gw@(plm(l, m, np.cos(th*gx))*np.sin(th*gx))))
assert e_pol < 1e-12
# thin triangle: 16-point Gauss in phi and in w against the closed solid angle
d0, h0, u0 = 1.0, 0.02, 1.0
gx, gw = gauss01(16)
ps, w1 = np.arctan(u0/h0), np.arcsinh(u0/h0)
om = ps-np.arcsin(d0*np.sin(ps)/np.hypot(d0, h0))
e_phi = abs(ps*gw@(1-d0/np.hypot(d0, h0/np.cos(ps*gx)))-om)
e_w = abs(w1*gw@((1-d0/np.hypot(d0, h0*np.cosh(w1*gx)))/np.cosh(w1*gx))-om)
assert e_w < 1e-9 and e_phi > 100*e_w

a = 5.7
g = np.array(list(product(range(-4, 5), repeat=3)), float)
fcc = g[g.sum(1) % 2 == 0]*a/2
ge = build(np.vstack([fcc, fcc+a/4]))
bccu = np.vstack([g, g+0.5])
bcc = build(bccu*a/2)
strain = np.array([[1, .12, .05], [-.04, .9, .1], [.08, .03, 1.15]])
others = bccu[np.linalg.norm(bccu, axis=1) > 1e-9]
low = build(3.0*others@strain-np.array([.2, -.12, .15]))

e_cap = e_sl = e_mom = 0.0
for cell in (ge, bcc, low):
    redge = min(k[0] for k in cell['kinks'] if k[1] > 1)
    for r in np.linspace(0.3, redge-1e-6, 7):
        e_cap = max(e_cap, np.abs(shape(cell, r)[0]-cap(cell, r)).max())
    cell['mom'], cell['inv'] = radial(cell, 12, 'mapped')
    mom, inv = surface(cell)
    scale = mom[0]*cell['kinks'][-1][0]**LOF
    e_mom = max(e_mom, np.abs((cell['mom']-mom)/scale).max(), abs(cell['inv']/inv-1))
assert e_cap < 1e-11 and e_mom < 1e-8
for cell, rs in ((ge, (2.2, 2.35, 2.4)), (low, (1.5, 1.65))):
    for r in rs:
        e_sl = max(e_sl, np.abs(shape(cell, r)[0]-slices(cell, r)).max())
assert e_sl < 2e-5      # slice rule limited by square-root tangencies, error ~ step^1.5
e_k, fd = 0.0, []
for cell in (ge, bcc):
    for r0, p, K in cell['kinks']:
        num = singular(cell, r0, p)
        fd.append(num[0])
        e_k = max(e_k, np.abs(num-K).max()/np.abs(K).max())
assert e_k < 1e-3
outside = [f for f in ge['faces'] if not f['foot_in']]
d2 = outside[0]['d']
fake = np.abs(singular(ge, d2, 1.0)).max()
naive = -2*pi*len(outside)/(sqrt(4*pi)*d2)
assert len(outside) == 12 and fake < 1e-7

rs = [1.0, 2.2]
ref = shape(ge, rs, 24)
ez = [np.abs(shape(ge, rs, n)-ref).max() for n in (4, 8, 12)]
assert ez[1] < 1e-2*ez[0] and ez[2] < 1e-11
t22 = ref[1]
allowed = [idx(0, 0), idx(3, -2), idx(4, 0), idx(4, 4), idx(6, 0), idx(6, 4)]
assert np.abs(np.delete(t22, allowed)).max() < 1e-12
assert abs(t22[idx(4, 4)]/t22[idx(4, 0)]-sqrt(5/7)) < 1e-10

vol = a**3/8
def verr(n, mode): return abs(sqrt(4*pi)*radial(ge, n, mode)[0][0]-vol)
es = max(verr(n, 'single') for n in (59, 60, 61))
ep = {n: verr(n, 'plain') for n in (12, 16, 32)}
em = {n: verr(n, 'mapped') for n in (4, 8, 12)}
expo = log(ep[16]/ep[32])/log(32.5/16.5)
assert es > 10*ep[12] and ep[12] > 100*em[12] and em[12] < 1e-10
assert abs(expo-5) < 0.3
volb = sqrt(4*pi)*bcc['mom'][0]
assert abs(volb-a**3/16) < 1e-10

ke = sc.e/(4*pi*sc.epsilon_0*sc.angstrom)
ha = sc.physical_constants['Hartree energy in eV'][0]
volg = sqrt(4*pi)*ge['mom'][0]
U = ke*ge['inv']/volg
rws = (3*vol/(4*pi))**(1/3)
name = {1.0: 'face', 1.5: 'edge', 2.0: 'vertex'}
print(f"Ge diamond, a = {a} A (rough input), lmax = {LMAX}")
print(f"faces {len(ge['faces'])}, edges {ge['ne']}, vertices {ge['nv']}, feet outside {len(outside)}")
for key, f in (('hexagon', ge['faces'][0]), ('triangle', outside[0])):
    hs = sorted(set(round(float(t[0]*t[4]), 5) for t in f['tris']))
    print(f"{key}: d = {f['d']:.5f} A, signed h = {hs} A")
for (r0, p, K), num in zip(ge['kinks'], fd):
    print(f"{name[p]} kink r = {r0:.5f} A, p = {p}, K_00 = {K[0]:.4f} (fin. diff. {num:.4f}) A^-p")
print(f"no kink at {d2:.5f} A: slope jump {fake:.1e} 1/A, naive cap value {naive:.4f} 1/A")
for l, m in ((0, 0), (3, -2), (4, 0), (4, 4), (6, 0), (6, 4)):
    print(f"theta_({l},{m})(2.2 A) = {t22[idx(l, m)]:.8f}")
print(f"inside fraction of sphere at 2.2 A = {t22[0]/sqrt(4*pi):.6f}")
print("azimuth error, 4/8/12 points: %.1e %.1e %.1e" % tuple(ez))
print(f"thin triangle d={d0} h={h0} u={u0} A: solid angle {om:.8f} sr")
print(f"  16-point error in phi {e_phi:.1e} sr, in w {e_w:.1e} sr")
print(f"volume = {volg:.10f} A^3, a^3/8 = {vol:.10f} A^3")
print(f"volume error, one rule, worst of 59-61 points: {es:.1e} A^3")
print("volume error, plain panels n=12/16/32: %.2e %.2e %.2e A^3" % tuple(ep.values()))
print(f"  exponent in (n+1/2): {expo:.2f}")
print("volume error, mapped panels n=4/8/12: %.1e %.1e %.1e A^3" % tuple(em.values()))
print(f"moment (3,-2) = {ge['mom'][idx(3, -2)]:.6f} A^6")
print(f"moment (4,0) = {ge['mom'][idx(4, 0)]:.6f} A^7")
print(f"e^2/(4 pi eps0) = {ke:.6f} eV A, int d3r/r = {ge['inv']:.6f} A^2")
print(f"central energy, unit charge in cell = {U:.5f} eV = {U/ha:.6f} hartree")
print(f"equal-volume sphere R = {rws:.5f} A, energy = {1.5*ke/rws:.5f} eV")
nk = len(ge['kinks'])
for (r0, p, K), num in zip(bcc['kinks'], fd[nk:]):
    print(f"bcc {name[p]} kink r = {r0:.5f} A, K_00 = {K[0]:.4f} (fin. diff. {num:.4f}) A^-p")
print(f"bcc cell (empty sites added) volume = {volb:.8f} A^3")
for key, c, v in (('diamond', ge, volg), ('bcc', bcc, volb)):
    ri, ro = c['kinks'][0][0], c['kinks'][-1][0]
    print(f"{key}: r_out/r_in = {ro/ri:.4f}, inscribed volume fraction = {4*pi*ri**3/3/v:.4f}")
print(f"strained cell: faces {len(low['faces'])}, kinks {len(low['kinks'])}")
print(f"max errors: polar {e_pol:.1e}, cap {e_cap:.1e}, slices {e_sl:.1e}")
print(f"max relative errors: moments {e_mom:.1e}, kink coefficients {e_k:.1e}")
print("no test failed")
```

Running it gives:

```
Ge diamond, a = 5.7 A (rough input), lmax = 6
faces 16, edges 30, vertices 16, feet outside 12
hexagon: d = 1.23409 A, signed h = [1.74526] A
triangle: d = 2.01525 A, signed h = [-0.7125, 1.16351] A
face kink r = 1.23409 A, p = 1.0, K_00 = -5.7450 (fin. diff. -5.7450) A^-p
edge kink r = 2.13750 A, p = 1.5, K_00 = -2.8886 (fin. diff. -2.8886) A^-p
edge kink r = 2.32702 A, p = 1.5, K_00 = 6.2291 (fin. diff. 6.2290) A^-p
vertex kink r = 2.36310 A, p = 2.0, K_00 = -5.5290 (fin. diff. -5.5289) A^-p
vertex kink r = 2.46817 A, p = 2.0, K_00 = -1.9249 (fin. diff. -1.9249) A^-p
no kink at 2.01525 A: slope jump 2.4e-10 1/A, naive cap value -10.5542 1/A
theta_(0,0)(2.2 A) = 0.39520117
theta_(3,-2)(2.2 A) = -0.59552917
theta_(4,0)(2.2 A) = -0.23350110
theta_(4,4)(2.2 A) = -0.19734444
theta_(6,0)(2.2 A) = 0.15091797
theta_(6,4)(2.2 A) = -0.39929142
inside fraction of sphere at 2.2 A = 0.111484
azimuth error, 4/8/12 points: 2.0e-06 9.0e-13 4.4e-16
thin triangle d=1.0 h=0.02 u=1.0 A: solid angle 0.00828222 sr
  16-point error in phi 9.4e-06 sr, in w 3.9e-15 sr
volume = 23.1491250000 A^3, a^3/8 = 23.1491250000 A^3
volume error, one rule, worst of 59-61 points: 1.1e-02 A^3
volume error, plain panels n=12/16/32: 1.93e-07 4.78e-08 1.60e-09 A^3
  exponent in (n+1/2): 5.01
volume error, mapped panels n=4/8/12: 3.1e-06 1.5e-12 1.4e-14 A^3
moment (3,-2) = -21.581490 A^6
moment (4,0) = -4.712237 A^7
e^2/(4 pi eps0) = 14.399645 eV A, int d3r/r = 18.936403 A^2
central energy, unit charge in cell = 11.77917 eV = 0.432877 hartree
equal-volume sphere R = 1.76800 A, energy = 12.21690 eV
bcc face kink r = 1.23409 A, K_00 = -11.4900 (fin. diff. -11.4900) A^-p
bcc face kink r = 1.42500 A, K_00 = -7.4630 (fin. diff. -7.4630) A^-p
bcc edge kink r = 1.51144 A, K_00 = 38.8641 (fin. diff. 38.8641) A^-p
bcc vertex kink r = 1.59320 A, K_00 = -29.8210 (fin. diff. -29.8209) A^-p
bcc cell (empty sites added) volume = 11.57456250 A^3
diamond: r_out/r_in = 2.0000, inscribed volume fraction = 0.3401
bcc: r_out/r_in = 1.2910, inscribed volume fraction = 0.6802
strained cell: faces 14, kinks 74
max errors: polar 3.7e-15, cap 8.0e-15, slices 8.4e-07
max relative errors: moments 6.4e-15, kink coefficients 3.3e-06
no test failed
```
